# Dots or holes on ion-sputtered surfaces from a three-wave interaction: verification in Python

```python
# Result under test: for a sputtered surface height h (upwards, mean removed)
#   h_t = -alpha h - nu lap h - K lap^2 h + l1 |grad h|^2
#         + l2 lap |grad h|^2 + gamma div(|grad h|^2 grad h)
# three waves of wavenumber k, 120 degrees apart, form dots if
# q = k^2 (l1 - l2 k^2) > 0 and holes if q < 0 (weakly nonlinear limit).
# A_j: complex wave amplitudes, R: their common modulus, eps: peak growth rate,
# g = 3 gamma k^4: cubic coefficient.  Units: nm and s.
import numpy as np
from scipy.fft import fftn, ifftn
from scipy.constants import e as charge

flux, atom_volume, yield0, yield_power = 50.0, 0.028, 0.2, 1.0
nu, K, gamma, alpha = 2.0, 40.0, 10.0, 0.02475
recession = flux * atom_volume * yield0
lam1 = -recession * yield_power / 2
kc = np.sqrt(nu / (2 * K))
rate0 = K * kc**4
eps = rate0 - alpha
g = 3 * gamma * kc**4
wavelength = 2 * np.pi / kc
k1 = kc * np.array([1.0, 0.0])
k2 = kc * np.array([-0.5, np.sqrt(3) / 2])


def make_params(lam2, scale=1.0, cubic=gamma, growth=eps):
    return dict(l1=scale * lam1, l2=scale * lam2, gamma=cubic,
                alpha=rate0 - scale**2 * growth)


def make_grid(basis, n):
    """Torus of independent wave phases; its modes are sums m_j basis_j."""
    m = np.fft.fftfreq(n, 1 / n)
    mesh = np.meshgrid(*[m] * len(basis), indexing="ij")
    kx = sum(a * b[0] for a, b in zip(mesh, basis))
    ky = sum(a * b[1] for a, b in zip(mesh, basis))
    mask = np.ones(kx.shape)
    for a in mesh:
        mask[np.abs(a) >= n / 2] = 0
    mask[(0,) * len(basis)] = 0
    return kx, ky, kx**2 + ky**2, mask


def to_real(c):
    return ifftn(c, norm="forward").real


def to_modes(h):
    return fftn(h, norm="forward")


def nonlinear(c, grid, p):
    kx, ky, ksq, mask = grid
    gx, gy = to_real(1j * kx * c), to_real(1j * ky * c)
    s = gx**2 + gy**2
    out = (p["l1"] - p["l2"] * ksq) * to_modes(s)
    if p["gamma"]:
        out = out + p["gamma"] * 1j * (kx * to_modes(s * gx)
                                       + ky * to_modes(s * gy))
    return out * mask


def sigma(ksq, p):
    return -p["alpha"] + nu * ksq - K * ksq**2


def place(grid, entries):
    c = np.zeros(grid[0].shape, complex)
    for index, value in entries:
        c[index] = value
        c[tuple(-i for i in index)] = np.conj(value)
    return c


def evolve(c, grid, p, dt, steps):
    """Linear part implicit, nonlinear part explicit: exact fixed points."""
    denominator = 1 - dt * sigma(grid[2], p)
    for step in range(steps):
        c = (c + dt * nonlinear(c, grid, p)) / denominator
        if step % 50 == 0:
            c = to_modes(to_real(c)) * grid[3]   # keep the height real
    return c


def hex_amplitude(q, growth):
    return (abs(q) + np.sqrt(q**2 + 12 * growth * g)) / (6 * g)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


cell = make_grid([k1, k2], 24)
HEX = [(1, 0), (0, 1), (-1, -1)]

# linear growth: peak position, peak value and band edges
ks = np.linspace(0.5 * kc, 1.5 * kc, 200001)
growth_curve = -alpha + nu * ks**2 - K * ks**4
assert close(ks[growth_curve.argmax()], kc, 1e-4)
assert close(growth_curve.max(), eps, 1e-6)
unstable = ks[growth_curve > 0]
edges = kc * np.sqrt(1 + np.array([-1, 1]) * np.sqrt(eps / rate0))
assert close(unstable[0], edges[0], 1e-4) and close(unstable[-1], edges[1], 1e-4)


# slope dependence of the sputter yield gives lam1
def eroded(slope):
    return recession * np.cos(np.arctan(slope)) ** (-yield_power)


assert close(-(eroded(1e-3) - 2 * eroded(0) + eroded(-1e-3)) / 2e-6, lam1, 1e-4)

# geometry of the hexagonal sum and its lattice spacing
unit = to_real(place(cell, [(i, 1.0) for i in HEX]))
assert close(unit.max(), 6, 1e-10) and close(unit.min(), -3, 1e-10)
assert np.sum(unit < -3 + 1e-9) == 2 * np.sum(unit > 6 - 1e-9)
for phase_sum in (0.0, 1.0, np.pi):
    pattern = to_real(place(cell, [(HEX[0], np.exp(1j * phase_sum)),
                                   (HEX[1], 1.0), (HEX[2], 1.0)]))
    skew = np.mean(pattern**3) / np.mean(pattern**2) ** 1.5
    assert abs(skew - np.sqrt(2 / 3) * np.cos(phase_sum)) < 1e-10
lattice = 2 * np.pi * np.linalg.inv(np.array([k1, k2]))
spacing = np.linalg.norm(lattice[:, 0])
cell_area = abs(np.linalg.det(lattice))
assert close(spacing, 2 * wavelength / np.sqrt(3), 1e-10)

# coupling of two waves at several angles
for angle in (30, 90, 120):
    t = np.radians(angle)
    pair = make_grid([k1, kc * np.array([np.cos(t), np.sin(t)])], 12)
    both = nonlinear(place(pair, [((1, 0), 0.1), ((0, 1), 0.2)]), pair,
                     dict(l1=0, l2=0, gamma=gamma))[1, 0]
    alone = nonlinear(place(pair, [((1, 0), 0.1)]), pair,
                      dict(l1=0, l2=0, gamma=gamma))[1, 0]
    cross = -(both - alone).real / (0.1 * 0.2**2)
    assert close(cross, 2 * gamma * kc**4 * (1 + 2 * np.cos(t)**2), 1e-9)

shot = flux * yield0 * atom_volume**2
domain_cells = 100
results = {}
rng = np.random.default_rng(7)
for name, lam2 in (("holes", 0.0), ("dots", -10.0)):
    p = make_params(lam2)
    L = {n: lam1 - n * lam2 * kc**2 for n in (1, 3, 4)}
    q = kc**2 * L[1]
    sign = np.sign(q)
    R = hex_amplitude(q, eps)

    def amplitude_rate(A):
        c = place(cell, list(zip(HEX, A)))
        n = nonlinear(c, cell, p)
        return np.array([eps * a + n[i] for i, a in zip(HEX, A)])

    # projected amplitude equation for unequal complex amplitudes
    A = np.array([0.11 * np.exp(0.3j), 0.07 * np.exp(-1j), 0.05 * np.exp(2j)])
    rates = amplitude_rate(A)
    for j in range(3):
        b, d = A[(j + 1) % 3], A[(j + 2) % 3]
        expected = eps * A[j] + q * np.conj(b * d) - g * np.sum(abs(A)**2) * A[j]
        assert abs(rates[j] - expected) < 1e-9 * abs(expected)
    r = abs(A)
    phase_velocity = np.sum((rates / A).imag)
    expected = -q * np.sin(np.angle(np.prod(A))) * (
        (r[1] * r[2])**2 + (r[2] * r[0])**2 + (r[0] * r[1])**2) / np.prod(r)
    assert close(phase_velocity, expected, 1e-8)

    # stability eigenvalues of the right and the wrong hexagon
    def spectrum(amplitude):
        x0 = np.array([amplitude] * 3 + [0.0] * 3)
        J = np.zeros((6, 6))
        for j in range(6):
            d = np.zeros(6)
            d[j] = 1e-5
            up, down = x0 + d, x0 - d
            diff = (amplitude_rate(up[:3] + 1j * up[3:])
                    - amplitude_rate(down[:3] + 1j * down[3:])) / 2e-5
            J[:, j] = np.concatenate([diff.real, diff.imag])
        return np.sort(np.linalg.eigvals(J).real)

    aq = abs(q)
    expected = np.sort([0, 0, -3 * aq * R, -2 * aq * R, -2 * aq * R,
                        aq * R - 6 * g * R**2])
    assert np.max(abs(spectrum(sign * R) - expected)) < 1e-5 * eps
    R_wrong = (-aq + np.sqrt(q**2 + 12 * eps * g)) / (6 * g)
    assert close(spectrum(-sign * R_wrong)[-1], 3 * aq * R_wrong, 1e-5)

    # stripes are unstable towards hexagons
    Rs, tiny = np.sqrt(eps / g), 1e-6
    stripe_growth = (amplitude_rate([Rs, tiny, sign * tiny])[1] / tiny).real
    assert close(stripe_growth, aq * Rs, 1e-5)

    # squares, and hexagons disturbed by a further wave on the ring
    solid = make_grid([k1, k2, np.array([0.0, kc])], 8)
    Rq = np.sqrt(eps / (5 * gamma * kc**4))
    n = nonlinear(place(solid, [((1, 0, 0), Rq), ((0, 0, 1), Rq),
                                ((0, 1, 0), tiny), ((-1, -1, 0), sign * tiny)]),
                  solid, p)
    assert abs(eps * Rq + n[1, 0, 0]) < 1e-6 * eps * Rq
    square_growth = eps + n[0, 1, 0].real / tiny
    assert abs(square_growth - (aq * Rq - 3 * gamma * kc**4 * Rq**2)) < 1e-5 * eps
    square_limit = 5 * q**2 / (9 * gamma * kc**4)
    assert (square_growth > 0) == (eps < square_limit)
    for angle in (17, 41, 90):
        t = np.radians(angle)
        extra = make_grid([k1, k2, kc * np.array([np.cos(t), np.sin(t)])], 8)
        n = nonlinear(place(extra, [((1, 0, 0), sign * R), ((0, 1, 0), sign * R),
                                    ((-1, -1, 0), sign * R), ((0, 0, 1), tiny)]),
                      extra, p)
        ring_rate = eps + n[0, 0, 1].real / tiny
        assert close(ring_rate, -aq * R - 3 * gamma * kc**4 * R**2, 1e-5)

    # cubic corrections from harmonics slaved to the three waves
    bare = make_params(lam2, cubic=0.0, growth=0.0)
    free = cell[3].copy()
    for i in HEX:
        free[i] = free[tuple(-m for m in i)] = 0
    inverse = np.where(free > 0, 1 / np.where(free > 0, sigma(cell[2], bare), 1), 0)

    def slaved_response(entries):
        core = place(cell, entries)
        c = core
        for _ in range(4):
            c = core - inverse * nonlinear(c, cell, bare)
        return -nonlinear(c, cell, bare)[1, 0].real / 1e-9

    self_corr = 4 * L[1] * L[4] / (9 * K)
    cross_corr = 3 * L[1] * L[3] / (4 * K)
    one = slaved_response([((1, 0), 1e-3)])
    two = slaved_response([((1, 0), 1e-3), ((0, 1), 1e-3)])
    assert close(one, self_corr, 1e-3) and close(two - one, cross_corr, 1e-3)

    # full equation: steady hexagon and relaxation of the phase sum
    full = {}
    for scale in (1.0, 0.125):
        ps = make_params(lam2, scale)
        Rw = hex_amplitude(scale * q, scale**2 * eps)
        unit_time = 1 / (rate0 * scale**2)
        c = evolve(place(cell, [(i, sign * Rw) for i in HEX]), cell, ps,
                   0.5 * unit_time, 1200)
        steady = c.copy()
        c[1, 0] *= np.exp(0.1j)
        c[-1, 0] = np.conj(c[1, 0])

        def phase_error(modes):
            return np.angle(sign * modes[1, 0] * modes[0, 1] * modes[-1, -1])

        c = evolve(c, cell, ps, 0.1 * unit_time, 50)
        start = phase_error(c)
        c = evolve(c, cell, ps, 0.1 * unit_time, 200)
        relaxation = np.log(start / phase_error(c)) / (20 * unit_time)
        full[scale] = (abs(steady[1, 0]) / Rw,
                       relaxation / (3 * scale * aq * Rw), steady)
    assert abs(full[0.125][0] - 1) < 0.01 and abs(full[0.125][1] - 1) < 0.01
    steady = full[1.0][2]
    height = to_real(steady)
    slope = np.sqrt(to_real(1j * cell[0] * steady)**2
                    + to_real(1j * cell[1] * steady)**2).max()

    # pattern grown from random noise in a box of 6 x 6 cells
    box = make_grid([k1 / 6, k2 / 6], 48)
    c = to_modes(0.01 * rng.standard_normal((48, 48))) * box[3]
    grown = to_real(evolve(c, box, p, 1 / rate0, 4000))
    skewness = np.mean(grown**3) / np.mean(grown**2) ** 1.5
    assert sign * skewness > 0.4

    # ion shot noise: spread of the phase sum in a domain
    variance = shot / (4 * domain_cells * cell_area * aq * R**3)
    A = np.full((3, 8000), sign * R, complex)
    dt = 0.03 / (3 * aq * R)
    kick = np.sqrt(shot / (domain_cells * cell_area) * dt / 2)
    for _ in range(300):
        product = np.conj(np.array([A[1] * A[2], A[2] * A[0], A[0] * A[1]]))
        drift = eps * A + q * product - g * np.sum(abs(A)**2, axis=0) * A
        A = A + dt * drift + kick * (rng.standard_normal(A.shape)
                                     + 1j * rng.standard_normal(A.shape))
    sampled = np.mean(np.angle(sign * A[0] * A[1] * A[2])**2)
    assert close(sampled, variance, 0.10)

    results[name] = [
        ("lambda2 (nm^3/s)", lam2), ("projected l1-l2k^2 (nm/s)", L[1]),
        ("q (1/(nm s))", q), ("amplitude R (nm)", R),
        ("peak-to-valley 9R (nm)", 9 * R),
        ("peak-to-valley, full equation (nm)", np.ptp(height)),
        ("R full equation / formula", full[1.0][0]),
        ("phase rate 3|q|R (1/s)", 3 * aq * R),
        ("phase rate full / formula", full[1.0][1]),
        ("weak limit s=1/8: R ratio", full[0.125][0]),
        ("weak limit s=1/8: phase-rate ratio", full[0.125][1]),
        ("stripe instability rate (1/s)", aq * Rs),
        ("squares unstable below eps (1/s)", square_limit),
        ("slaved self correction / g", self_corr / g),
        ("slaved cross correction / g", cross_corr / g),
        ("largest slope, full equation", slope),
        ("skewness grown from noise", skewness),
        ("rms phase noise, 100 cells (rad)", np.sqrt(variance)),
        ("rms phase noise, simulated (rad)", np.sqrt(sampled))]

print(f"ion flux {flux:.0f} /(nm^2 s) = {flux * 1e14 * charge * 1e3:.2f} mA/cm^2")
print(f"atomic volume {atom_volume} nm^3, yield {yield0}, power f {yield_power}")
print(f"recession speed {recession:.3f} nm/s, lambda1 {lam1:.3f} nm/s")
print(f"nu {nu} nm^2/s, K {K} nm^4/s, gamma {gamma} nm^2/s")
print(f"alpha {alpha} 1/s, K k^4 {rate0:.5f} 1/s, eps {eps:.3e} 1/s")
print(f"k {kc:.4f} 1/nm, wavelength {wavelength:.2f} nm")
print(f"unstable wavelengths {2*np.pi/edges[1]:.2f} to {2*np.pi/edges[0]:.2f} nm")
print(f"lattice spacing {spacing:.2f} nm, cell area {cell_area:.0f} nm^2")
print(f"g = 3 gamma k^4: {g:.5f} 1/(nm^2 s)")
print(f"growth time 1/eps {1/eps:.0f} s, fluence in it {flux*1e14/eps:.2e} /cm^2")
print(f"depth removed in 1/eps {recession/eps:.0f} nm")
print(f"q changes sign at lambda2 {lam1/kc**2:.2f} nm^3/s")
print(f"shot-noise strength D {shot:.3e} nm^4/s")
print(f"ideal hexagon skewness magnitude {np.sqrt(2/3):.4f}")
for name, rows in results.items():
    print(f"case {name}:")
    for label, value in rows:
        print(f"  {label}: {value:.4g}")
print("tests ok")
```

It prints:

```
ion flux 50 /(nm^2 s) = 0.80 mA/cm^2
atomic volume 0.028 nm^3, yield 0.2, power f 1.0
recession speed 0.280 nm/s, lambda1 -0.140 nm/s
nu 2.0 nm^2/s, K 40.0 nm^4/s, gamma 10.0 nm^2/s
alpha 0.02475 1/s, K k^4 0.02500 1/s, eps 2.500e-04 1/s
k 0.1581 1/nm, wavelength 39.74 nm
unstable wavelengths 37.89 to 41.89 nm
lattice spacing 45.89 nm, cell area 1823 nm^2
g = 3 gamma k^4: 0.01875 1/(nm^2 s)
growth time 1/eps 4000 s, fluence in it 2.00e+19 /cm^2
depth removed in 1/eps 1120 nm
q changes sign at lambda2 -5.60 nm^3/s
shot-noise strength D 7.840e-03 nm^4/s
ideal hexagon skewness magnitude 0.8165
case holes:
  lambda2 (nm^3/s): 0
  projected l1-l2k^2 (nm/s): -0.14
  q (1/(nm s)): -0.0035
  amplitude R (nm): 0.1047
  peak-to-valley 9R (nm): 0.9421
  peak-to-valley, full equation (nm): 0.9301
  R full equation / formula: 0.9881
  phase rate 3|q|R (1/s): 0.001099
  phase rate full / formula: 0.9994
  weak limit s=1/8: R ratio: 0.9998
  weak limit s=1/8: phase-rate ratio: 1.002
  stripe instability rate (1/s): 0.0004041
  squares unstable below eps (1/s): 0.001089
  slaved self correction / g: 0.01161
  slaved cross correction / g: 0.0196
  largest slope, full equation: 0.05718
  skewness grown from noise: -0.8012
  rms phase noise, 100 cells (rad): 0.05174
  rms phase noise, simulated (rad): 0.0518
case dots:
  lambda2 (nm^3/s): -10
  projected l1-l2k^2 (nm/s): 0.11
  q (1/(nm s)): 0.00275
  amplitude R (nm): 0.09545
  peak-to-valley 9R (nm): 0.8591
  peak-to-valley, full equation (nm): 0.8241
  R full equation / formula: 0.9666
  phase rate 3|q|R (1/s): 0.0007875
  phase rate full / formula: 0.9983
  weak limit s=1/8: R ratio: 0.9995
  weak limit s=1/8: phase-rate ratio: 1.001
  stripe instability rate (1/s): 0.0003175
  squares unstable below eps (1/s): 0.0006722
  slaved self correction / g: 0.05606
  slaved cross correction / g: 0.0671
  largest slope, full equation: 0.05045
  skewness grown from noise: 0.7704
  rms phase noise, 100 cells (rad): 0.06704
  rms phase noise, simulated (rad): 0.06712
tests ok
```
